\section{Onsager coefficients of a six-particle electrolyte}
\label{app:onsager}

\subsection{General statement}

Let an isothermal, isotropic electrolyte of volume $V$ contain species $i$ with number density $n_i$, particle mass $m_i$ and charge $z_i e$. The number flux $\mathbf J_i$ is measured relative to the barycentric velocity, and $\mu_j$ is the electrochemical potential per particle. The Onsager coefficients are defined by
\begin{equation}
\mathbf J_i=-\sum_j L_{ij}\nabla\mu_j ,\qquad \sum_i m_i L_{ij}=0 ,
\label{eq:def}
\end{equation}
where the sums include the solvent. The second relation holds because the mass flux vanishes in this frame.

Let $\mathbf R_i$ be the sum of the unwrapped positions of all particles of species $i$, measured from the centre of mass, and let $\Delta\mathbf R_i(t)=\mathbf R_i(t)-\mathbf R_i(0)$. For classical equilibrium dynamics with time-reversal symmetry, linear response gives the Green--Kubo and Einstein forms
\begin{equation}
L_{ij}=\frac{1}{3k_BTV}\int_0^\infty\!\langle\dot{\mathbf R}_i(t)\cdot\dot{\mathbf R}_j(0)\rangle\,dt
=\frac{1}{6k_BTV}\lim_{t\to\infty}\frac{d}{dt}\langle\Delta\mathbf R_i(t)\cdot\Delta\mathbf R_j(t)\rangle .
\label{eq:gk}
\end{equation}
For a macroscopic fluid the limit of large volume is taken before that of long time. At uniform composition, temperature and pressure, a field $\mathbf E$ gives $\nabla\mu_j=-z_je\mathbf E$. The conductivity and the barycentric transference numbers are then
\begin{equation}
\kappa=e^2\sum_{ij}z_iz_jL_{ij},\qquad
t_i=\frac{z_i\sum_j z_jL_{ij}}{\sum_{kl}z_kz_lL_{kl}} .
\label{eq:kappa}
\end{equation}
Separating equal from different particles in the double sum of Eq.~\eqref{eq:gk} gives $L_{ii}=n_iD_i/(k_BT)+L_{ii}^{\mathrm d}$, with the self-diffusion coefficient $D_i$ and the distinct part $L_{ii}^{\mathrm d}$.

\subsection{Model}

The model electrolyte is named after lithium bis(fluorosulfonyl)imide (LiFSI) in dimethoxyethane. It has two cations ($+$), two anions ($-$) and two solvent molecules ($0$), with $z_+=1$, $z_-=-1$ and $z_0=0$. Two particles per species are the fewest that give every $L_{ii}$ a distinct part. There are no conservative forces between the particles. Each pair of unlike particles $a,b$ has a friction coefficient $\xi_{ab}$ that depends on their species and not on their distance; like particles have none. With a force $\mathbf F_a$ that is uniform in space and equal for all particles of a species,
\begin{equation}
m_a\dot{\mathbf v}_a=-\sum_b\xi_{ab}(\mathbf v_a-\mathbf v_b)+\sum_b\boldsymbol\eta_{ab}+\mathbf F_a .
\label{eq:langevin}
\end{equation}
The noise obeys $\boldsymbol\eta_{ab}=-\boldsymbol\eta_{ba}$, is independent for different pairs, and is white with strength $2k_BT\xi_{ab}$ per Cartesian component. Friction and noise therefore conserve total momentum, and the equilibrium velocities are Maxwellian on the surface of zero total momentum.

Let $\mathbf u_i$ be the mean velocity of the two particles of species $i$. Define $f=4\xi_{+-}$, $g=4\xi_{+0}$, $h=4\xi_{-0}$ and, in the order $(+,-,0)$,
\begin{equation}
A=\begin{pmatrix} f+g&-f&-g\\-f&f+h&-h\\-g&-h&g+h\end{pmatrix},\qquad
w_i=\frac{m_i}{m_++m_-+m_0}.
\label{eq:A}
\end{equation}
Summing Eq.~\eqref{eq:langevin} over each species, averaging over the noise and removing the common acceleration gives the steady state
\begin{equation}
A\mathbf u=2\,(I-w\mathbf 1^{T})\mathbf F,\qquad w^{T}\mathbf u=0 ,
\label{eq:steady}
\end{equation}
where $\mathbf 1$ is the column of ones.

\subsection{Closed-form response}

With $\Delta=fg+fh+gh$, the solution is $\mathbf u=2G\mathbf F$, where
\begin{equation}
G=P\,\Gamma P^{T},\quad P=I-\mathbf 1w^{T},\quad
\Gamma=\frac1\Delta\begin{pmatrix} f+h&f&0\\ f&f+g&0\\0&0&0\end{pmatrix}.
\label{eq:G}
\end{equation}
Indeed $A\mathbf 1=0$ gives $AG=I-w\mathbf 1^{T}$, and $w^{T}P=0$ gives $w^{T}G=0$. Since $\mathbf J_i=2\mathbf u_i/V$ and $\mathbf F_j$ takes the place of $-\nabla\mu_j$,
\begin{equation}
L_{ij}=\frac{4G_{ij}}{V},
\label{eq:L}
\end{equation}
and $w^{T}G=0$ is the mass sum rule of Eq.~\eqref{eq:def}. The charges sum to zero, so the projector $P$ drops out of the conductivity. Equation~\eqref{eq:kappa} becomes
\begin{equation}
\kappa=\frac{4e^2}{V}\,\frac{g+h}{\Delta},\qquad
t_+=w_-+w_0\,t_+^{(0)},\qquad t_+^{(0)}=\frac{h}{g+h}.
\label{eq:closed}
\end{equation}
Here $t_+^{(0)}$ is the transference number relative to the solvent velocity, obtained by replacing $G$ with $\Gamma$.

\subsection{Fluctuations}

At equilibrium without applied forces and with zero total momentum, $\langle\mathbf u_i\cdot\mathbf u_j\rangle=3k_BT\,S_{ij}$. The matrices of the relaxation problem are
\begin{equation}
S_{ij}=\frac12\left(\frac{\delta_{ij}}{m_i}-\frac{1}{m_++m_-+m_0}\right),\qquad
B_{ij}=\frac{A_{ij}}{2m_i}.
\label{eq:SB}
\end{equation}
The linear equation of motion gives $\langle\mathbf u_i(t)\cdot\mathbf u_j(0)\rangle=3k_BT\,(e^{-Bt}S)_{ij}$. Besides zero, $B$ has the eigenvalues $\lambda_1,\lambda_2$, fixed by
\begin{equation}
\lambda_1+\lambda_2=\operatorname{tr}B,\qquad
\lambda_1\lambda_2=\frac{\Delta\,(m_++m_-+m_0)}{4m_+m_-m_0}.
\label{eq:rates}
\end{equation}
For $\lambda_1\neq\lambda_2$, the zero mode being absent from $S$,
\begin{equation}
e^{-Bt}S=\frac{(B-\lambda_2I)\,e^{-\lambda_1t}-(B-\lambda_1I)\,e^{-\lambda_2t}}{\lambda_1-\lambda_2}\,S .
\label{eq:corr}
\end{equation}
From $AG=I-w\mathbf 1^{T}$ follows $BG=S$, and hence $\int_0^\infty e^{-Bt}S\,dt=G$. Because $\dot{\mathbf R}_i=2\mathbf u_i$, the Green--Kubo integral in Eq.~\eqref{eq:gk} reproduces Eq.~\eqref{eq:L}. The correlation matrix is symmetric, so the slope of the displacement correlation at time $t$ is twice the velocity integral up to $t$. Its limit is $24k_BT\,G_{ij}$, and the Einstein form also gives $4G_{ij}/V$.

For the self part, write the velocities of two like particles as $\mathbf u_i\pm\mathbf d_i$. The half-difference $\mathbf d_i$ is uncorrelated with $\mathbf u_i$, has $\langle\mathbf d_i^2\rangle=3k_BT/(2m_i)$ and decays at the rate $A_{ii}/(2m_i)$. Integration gives
\begin{equation}
D_i=k_BT\left(G_{ii}+\frac1{A_{ii}}\right),\qquad
L_{ii}^{\mathrm d}=\frac2V\left(G_{ii}-\frac1{A_{ii}}\right).
\label{eq:self}
\end{equation}
With $n_i=2/V$, the two parts add up to $4G_{ii}/V$.

\subsection{Numbers}

The temperature is 300 K, and the masses of cation, anion and solvent are 6.94, 180.12 and 90.12 amu. The assumed volume is 0.7 nm$^3$, which gives 2.86 ion pairs per nm$^3$. The assumed pair frictions are $\xi_{+-}=10$, $\xi_{+0}=16$ and $\xi_{-0}=6$ amu/fs. All results below belong to this model. The relaxation times $1/\lambda$ are 2.49 and 0.129 fs.

\begin{table}[h]
\caption{Coefficients $e^2L_{ij}$ of the model in S/m. The second column is Eq.~\eqref{eq:L}; the third is the numerical time integral of Eq.~\eqref{eq:corr} inserted in Eq.~\eqref{eq:gk}. Self and distinct parts follow Eq.~\eqref{eq:self}.}
\begin{tabular}{lrrrr}
\hline
$ij$ & response & Green--Kubo & self & distinct\\
\hline
$++$ & $0.9446$ & $0.9446$ & $0.8970$ & $0.0476$\\
$--$ & $0.2112$ & $0.2112$ & $0.7957$ & $-0.5845$\\
$00$ & $0.7907$ & $0.7907$ & $0.8973$ & $-0.1065$\\
$+-$ & $-0.1908$ & $-0.1908$ & & \\
$+0$ & $0.3086$ & $0.3086$ & & \\
$-0$ & $-0.4075$ & $-0.4075$ & & \\
\hline
\end{tabular}
\end{table}

The self-diffusion coefficients are $D_+=5.07$ and $D_-=4.49$ \AA$^2$/ns. Equation~\eqref{eq:closed} gives $\kappa=1.54$ S/m, and the table inserted in Eq.~\eqref{eq:kappa} gives 1.54 S/m. Keeping the self parts alone gives the Nernst--Einstein value $e^2(n_+D_++n_-D_-)/(k_BT)=1.69$ S/m. The distinct anion part lowers the conductivity; the distinct cation part and the negative $L_{+-}$ raise it. Their sum is negative.

The cation transference number is $t_+=0.739$ in the barycentric frame and $t_+^{(0)}=0.273$ relative to the solvent. By Eq.~\eqref{eq:closed},
\begin{equation}
t_+-t_+^{(0)}=w_-\bigl(1-t_+^{(0)}\bigr)-w_+t_+^{(0)} ,
\label{eq:shift}
\end{equation}
which is positive here: in a field, the barycentre moves relative to the solvent in the direction of the anions. The cross coefficient changes sign with the frame as well, since $\Gamma_{+-}=f/\Delta$ is positive while $G_{+-}$ is negative. The conductivity is the same in both frames.